## Two pendant sites on a chain: Dicke widths and a bound state in the continuum

### Model and conventions

Non-interacting electrons of one spin species move on an infinite tight-binding chain, a model of a semiconductor channel with a single conducting mode. Two pendant sites, modelling two single-level defects beside the channel, are both attached to chain site $n=0$. All site orbitals are orthonormal, and the Hamiltonian is

$$
H=-J\sum_{n}\big(|n\rangle\langle n+1|+|n+1\rangle\langle n|\big)+\sum_{j=1,2}\varepsilon_j|d_j\rangle\langle d_j|+V\sum_{j=1,2}\big(|d_j\rangle\langle 0|+|0\rangle\langle d_j|\big),
$$

with $J>0$ and $V$ real and non-zero. The pendant energies are

$$
\varepsilon_{1,2}=\varepsilon_0\pm\frac{\delta}{2},\qquad \delta\ge 0,
$$

so $\delta$ is the full separation of the two levels. The chain has the band

$$
E=-2J\cos k,\qquad 0<k<\pi ,
$$

where $e^{ikn}$ travels to the right because its group velocity is proportional to $dE/dk=2J\sin k>0$. The energies $\varepsilon_1$, $\varepsilon_2$ and $E$ lie inside the band, $|E|<2J$.

A complex energy $\lambda$ gives an amplitude $e^{-i\lambda t/\hbar}$ and hence a probability $e^{-\gamma t/\hbar}$ with

$$
\gamma=-2\,\mathrm{Im}\,\lambda .
$$

This $\gamma$ is called the width; it is the full width at half maximum of the Lorentzian $1/|E-\lambda|^2$.

### Eliminating the chain

Let $\psi_n$ be the amplitudes on the chain and $\varphi_j$ those on the pendant sites. The Schrödinger equation reads

$$
E\psi_n+J(\psi_{n+1}+\psi_{n-1})=V(\varphi_1+\varphi_2)\,\delta_{n0},
\qquad
(E-\varepsilon_j)\varphi_j=V\psi_0 .
$$

The pendant sites act as a source at $n=0$. The response to a unit source is the retarded Green function $g_n$ of the bare chain, which contains outgoing waves: $g_n=A\,e^{ik|n|}$. For $n\neq0$ this satisfies the chain equation because $E+2J\cos k=0$. At $n=0$ it requires

$$
A\,(E+2Je^{ik})=A\,(2iJ\sin k)=1 ,
$$

so that

$$
g_0(E)=\frac{-i}{2J\sin k}=\frac{-i}{\sqrt{4J^2-E^2}} .
$$

Giving $E$ a small positive imaginary part gives $k$ one too, since $dE/dk>0$; the chosen wave then decays away from the source, as a retarded function must.

Without an incoming wave, $\psi_0=g_0V(\varphi_1+\varphi_2)$. Inserting this in the pendant equations gives

$$
(E-\varepsilon_j)\varphi_j=V^2g_0(E)\,(\varphi_1+\varphi_2)=-\frac{i\Gamma(E)}{2}(\varphi_1+\varphi_2),
\qquad
\Gamma(E)=\frac{2V^2}{\sqrt{4J^2-E^2}} .
$$

Both levels couple to the same chain orbital with the same strength, so the self-energy has equal diagonal and off-diagonal elements. The corresponding effective Hamiltonian is

$$
H_{\rm eff}=\begin{pmatrix}\varepsilon_0+\delta/2-i\Gamma/2&-i\Gamma/2\\-i\Gamma/2&\varepsilon_0-\delta/2-i\Gamma/2\end{pmatrix}.
$$

With one pendant site alone, the same elimination leaves $\varepsilon_j-i\Gamma/2$. Thus $\Gamma$ is the width of a single level.

### The two widths

Now take $\Gamma$ to be independent of energy, with the value $\Gamma=\Gamma(\varepsilon_0)$. Write $x=\lambda-\varepsilon_0$. The characteristic polynomial is

$$
\begin{aligned}
D(x)&=\Big(x-\frac{\delta}{2}+\frac{i\Gamma}{2}\Big)\Big(x+\frac{\delta}{2}+\frac{i\Gamma}{2}\Big)-\Big(\frac{i\Gamma}{2}\Big)^2\\
&=\Big(x+\frac{i\Gamma}{2}\Big)^2-\frac{\delta^2}{4}+\frac{\Gamma^2}{4}
=x^2+i\Gamma x-\frac{\delta^2}{4}.
\end{aligned}
$$

Its zeros follow from the second form:

$$
\lambda_\pm=\varepsilon_0-\frac{i}{2}\Big(\Gamma\pm\sqrt{\Gamma^2-\delta^2}\Big).
$$

There are three cases.

* For $\delta<\Gamma$ the square root is real. Both eigenvalues have real part $\varepsilon_0$, and their widths are
$$
\gamma_\pm=\Gamma\pm\sqrt{\Gamma^2-\delta^2}.
$$
* For $\delta=\Gamma$ the eigenvalues coincide at $\varepsilon_0-i\Gamma/2$. The matrix $H_{\rm eff}-\varepsilon_0+i\Gamma/2$ is then non-zero but has zero square, so $H_{\rm eff}$ has a single eigenvector.
* For $\delta>\Gamma$ the eigenvalues are $\varepsilon_0\pm\frac12\sqrt{\delta^2-\Gamma^2}-i\Gamma/2$. The two resonances have different energies and the same width $\Gamma$.

The redistribution of width in the first case is the Dicke effect. The widths obey

$$
\gamma_++\gamma_-=2\Gamma,\qquad \gamma_+\gamma_-=\delta^2 .
$$

Expanding the square root for $\delta\ll\Gamma$ gives

$$
\gamma_-=\frac{\delta^2}{2\Gamma}+O\!\left(\frac{\delta^4}{\Gamma^3}\right),\qquad
\gamma_+=2\Gamma-\frac{\delta^2}{2\Gamma}+O\!\left(\frac{\delta^4}{\Gamma^3}\right).
$$

As $\delta\to0$, one width approaches twice the single-level value and the other vanishes.

### Bright and dark combinations

The origin of the two widths appears in the basis

$$
|S\rangle=\frac{|d_1\rangle+|d_2\rangle}{\sqrt2},\qquad |A\rangle=\frac{|d_1\rangle-|d_2\rangle}{\sqrt2}.
$$

In the order $(S,A)$,

$$
H_{\rm eff}=\varepsilon_0+\begin{pmatrix}-i\Gamma&\delta/2\\ \delta/2&0\end{pmatrix}.
$$

The symmetric state has width $2\Gamma$, because its two decay amplitudes add. The antisymmetric state has no direct decay, because its two amplitudes cancel. The detuning mixes the two states and thereby lets $|A\rangle$ decay through $|S\rangle$.

For the narrow eigenvector, let $a_S$ and $a_A$ be its components. The first row, with eigenvalue $\lambda_--\varepsilon_0=-i\gamma_-/2$, gives

$$
\frac{a_S}{a_A}=\frac{\delta/2}{i\Gamma-i\gamma_-/2}=-\frac{i\delta}{2\Gamma-\gamma_-}=-\frac{i\delta}{\gamma_+}.
$$

This ratio vanishes with $\delta$, so the narrow resonance turns into $|A\rangle$.

The decay can also be followed in time. With constant $\Gamma$, the pendant block of the retarded Green function is $(E-H_{\rm eff})^{-1}$, and its Fourier transform for $t>0$ gives the evolution $e^{-iH_{\rm eff}t/\hbar}$. Start in $|A\rangle$ and remove the common phase $e^{-i\varepsilon_0t/\hbar}$. The amplitude $a_A(t)$ is a sum of $e^{-\gamma_+t/2\hbar}$ and $e^{-\gamma_-t/2\hbar}$. Initially $a_A=1$ and $a_S=0$; the second row of the matrix then gives $\dot a_A(0)=0$. These two conditions fix the coefficients:

$$
a_A(t)=\frac{\gamma_+e^{-\gamma_-t/2\hbar}-\gamma_-e^{-\gamma_+t/2\hbar}}{\gamma_+-\gamma_-},\qquad 0\le\delta<\Gamma .
$$

At $\delta=0$ this is $a_A(t)=1$ at all times.

### The bound state in the continuum

The undamped state at degeneracy does not depend on taking $\Gamma$ constant. Apply the full Hamiltonian to $|A\rangle$ with $\varepsilon_1=\varepsilon_2=\varepsilon_0$:

$$
H|A\rangle=\varepsilon_0|A\rangle+\frac{V-V}{\sqrt2}|0\rangle=\varepsilon_0|A\rangle .
$$

The state is normalised and confined to the pendant sites, while its energy lies inside the band. It is therefore a bound state in the continuum.

Conversely, such a state requires $\delta=0$. Suppose a normalisable eigenstate has energy $|E|<2J$. For $n\ge0$ its chain amplitudes have the form $ae^{ikn}+be^{-ikn}$ with real $k$. This is square-summable only if $a=b=0$. The same argument applies for $n\le0$, so every $\psi_n$ vanishes. The remaining equations are

$$
\varphi_1+\varphi_2=0,\qquad (E-\varepsilon_1)\varphi_1=0,\qquad (E-\varepsilon_2)\varphi_2=0 .
$$

A non-zero solution has both $\varphi_1$ and $\varphi_2$ non-zero, hence $E=\varepsilon_1=\varepsilon_2$. Any non-zero detuning removes the bound state.

### The signature in transmission

Let a wave of unit amplitude arrive from the left:

$$
\psi_n=e^{ikn}+r e^{-ikn}\quad(n\le0),\qquad \psi_n=\tau e^{ikn}\quad(n\ge0).
$$

Continuity at $n=0$ gives $1+r=\tau$, and therefore $\psi_{-1}=\tau e^{ik}-2i\sin k$. For $E\ne\varepsilon_j$ the pendant equations give $\varphi_j=V\psi_0/(E-\varepsilon_j)$. With $x=E-\varepsilon_0$, the pendant sites thus add to site 0 the energy

$$
U(E)=V^2\left(\frac1{x-\delta/2}+\frac1{x+\delta/2}\right)=\frac{2V^2x}{x^2-\delta^2/4}.
$$

The equation at site 0 becomes

$$
\tau(E+2Je^{ik})-2iJ\sin k=U\tau .
$$

Since $E+2Je^{ik}=2iJ\sin k$ and $V^2/(2J\sin k)=\Gamma(E)/2$,

$$
\tau=\frac{1}{1+iU/(2J\sin k)}=\frac{x^2-\delta^2/4}{x^2-\delta^2/4+i\Gamma(E)x},
$$

and the transmission probability is

$$
T=|\tau|^2=\frac{(x^2-\delta^2/4)^2}{(x^2-\delta^2/4)^2+\Gamma(E)^2x^2}.
$$

For $\delta>0$, transmission vanishes at the two bare energies $x=\pm\delta/2$ and equals one midway between them. At the bare energies themselves this follows directly from the pendant equation, which forces $\psi_0=0$.

With constant $\Gamma$ the denominator of $\tau$ is $D(x)$, whose zeros are the eigenvalues found above. For $0<\delta<\Gamma$, partial fractions give

$$
\tau=1-\frac{i\Gamma}{\sqrt{\Gamma^2-\delta^2}}\left[\frac{\gamma_+/2}{x+i\gamma_+/2}-\frac{\gamma_-/2}{x+i\gamma_-/2}\right].
$$

The broad and narrow resonances enter with opposite signs. At $x=0$ their contributions cancel, which restores $\tau=1$.

The half-maximum points of the central peak satisfy $\delta^2/4-x^2=\Gamma|x|$. Solving for $|x|$ and doubling gives the full width

$$
w=\sqrt{\Gamma^2+\delta^2}-\Gamma=\frac{\delta^2}{2\Gamma}+O\!\left(\frac{\delta^4}{\Gamma^3}\right).
$$

To leading order this equals $\gamma_-$. The peak keeps unit height for every $\delta>0$ while its width shrinks to zero. At $\delta=0$ it is absent: $T=x^2/(x^2+\Gamma^2)$, a single dip in which the bound state leaves no feature.

### Numerical illustration

Consider a model chain with assumed hopping $J=$ 200 meV, assumed pendant coupling $V=$ 20 meV and assumed level separation $\delta=$ 0.5 meV. The mean pendant energy is placed at the band centre, $\varepsilon_0=0$. The single-level width is

$$
\Gamma=\frac{V^2}{J}=2.00\ \text{meV},
$$

so $\delta/\Gamma=$ 0.250, which lies in the regime of unequal widths. The results for constant $\Gamma$ are:

| Quantity | Value |
|---|---|
| Broad width $\gamma_+$ | 3.936 meV |
| Narrow width $\gamma_-$ | 0.06351 meV |
| Leading form $\delta^2/(2\Gamma)$ | 0.06250 meV |
| Width $w$ of the transmission peak | 0.06155 meV |
| Single-level lifetime $\hbar/\Gamma$ | 0.329 ps |
| Narrow-resonance lifetime $\hbar/\gamma_-$ | 10.4 ps |

The second level lengthens the lifetime of the narrow resonance by a factor of 31.5 relative to a single pendant site.

The energy dependence of $\Gamma(E)$ can be restored at the narrow pole. Continue $g_0$ from the upper half-plane through the band and set $E=-iy$ with $y>0$. The square root $\sqrt{4J^2-E^2}$ becomes $\sqrt{4J^2+y^2}$, and the pole condition is

$$
-y^2-\frac{\delta^2}{4}+\frac{2V^2y}{\sqrt{4J^2+y^2}}=0 .
$$

Its smaller positive root gives the width $2y=$ 0.06351 meV, in agreement with the constant-$\Gamma$ value at the four figures shown. If the two pendant energies of this model are made equal, the narrow width becomes zero and the antisymmetric state is bound at the centre of the band.